# When does the second subband of a GaAs well start to fill?: test program

```python
"""
Result under test: in a hard-wall well of width L with an isotropic mass, one
valley and two spins, the second subband starts to fill at T = 0 at the sheet
density n_c = 3 pi / (2 L^2), whatever the mass, without electron interactions.
Symbols: energies in eV, lengths in nm, sheet densities in nm^-2 (printed in
cm^-2), masses in free-electron masses, E1 and E2 the two lowest levels,
g = m/(pi hbar^2) the density of states of one subband with both spins.
The program also sizes finite barriers, Hartree and exchange shifts,
non-parabolicity, temperature and the distance to the bulk L valley edge,
which leaves out the confinement energy of L electrons.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # hbar^2/(2 m_e), eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
KB = const.k / const.e                                      # eV/K
PER_CM2 = 1e14                                              # nm^-2 to cm^-2

# Rough typical values for a GaAs well between AlGaAs barriers
width, mass, permittivity = 10.0, 0.067, 12.9
barrier, alpha, l_valley, temperature = 0.25, 0.6, 0.29, 300.0


def onset_formula(L):
    return 3 * np.pi / (2 * L**2)


def dos(m):
    return m / (2 * np.pi * KIN)


def grid_levels(potential, step, m, vectors=False):
    """Two lowest states on a grid, zero just outside its ends."""
    hop = KIN / (m * step**2)
    return eigh_tridiagonal(2 * hop + potential, -hop * np.ones(len(potential) - 1),
                            eigvals_only=not vectors, select="i", select_range=(0, 1))


def hard_wall_levels(L, m, points=499):
    return grid_levels(np.zeros(points), L / (points + 1), m)


# In-plane plane waves of a large periodic square
side = 3000.0
index = np.arange(-600, 601)
k_squared = ((2 * np.pi / side)**2 * (index[:, None]**2 + index[None, :]**2)).ravel()
k_limit_squared = (2 * np.pi / side * 600)**2


def onset_by_counting(L, m_plane, m_z):
    low, high = hard_wall_levels(L, m_z)
    assert (high - low) * m_plane / KIN < k_limit_squared
    return 2 * np.count_nonzero(low + KIN * k_squared / m_plane < high) / side**2


# Levels, and the threshold for several masses and widths
n_c = onset_formula(width)
E1, E2 = [KIN * (j * np.pi / width)**2 / mass for j in (1, 2)]
gap = E2 - E1
assert np.allclose(hard_wall_levels(width, mass), [E1, E2], rtol=1e-4)
mass_rows = []
for m in (0.03, mass, 0.2):
    counted = onset_by_counting(width, m, m)
    assert abs(counted / n_c - 1) < 3e-3
    mass_rows.append((m, np.diff(hard_wall_levels(width, m))[0], dos(m), counted))
for L in (5.0, 20.0):
    assert abs(onset_by_counting(L, mass, mass) / onset_formula(L) - 1) < 3e-3

# Anisotropic mass: the threshold must scale with the ratio m_plane / m_z
anisotropic = onset_by_counting(width, 0.1, 0.2)
assert abs(anisotropic / (0.5 * n_c) - 1) < 3e-3


# Filling the lowest states of both subbands one by one
def second_subband_density(density):
    low, high = hard_wall_levels(width, mass)
    kinetic = KIN * k_squared / mass
    energy = np.concatenate([low + kinetic, high + kinetic])
    label = np.repeat([1, 2], len(kinetic))
    orbitals = int(round(density * side**2 / 2))
    chosen = np.argpartition(energy, orbitals)[:orbitals]
    return 2 * np.count_nonzero(label[chosen] == 2) / side**2


below = second_subband_density(0.99 * n_c)
above = second_subband_density(1.20 * n_c)
assert below == 0
assert abs(above / (0.10 * n_c) - 1) < 0.02


# Non-parabolic isotropic band from a two-band matrix
def two_band_energy(k2):
    band_gap = 1 / alpha
    coupling = np.sqrt(band_gap * KIN / mass * k2)
    return np.linalg.eigvalsh([[0, coupling], [coupling, -band_gap]])[1]


kane_E1 = two_band_energy((np.pi / width)**2)
kane_E2 = two_band_energy((2 * np.pi / width)**2)
kane_kf2 = brentq(lambda k2: two_band_energy(k2 + (np.pi / width)**2) - kane_E2, 0, 2)
kane_onset = kane_kf2 / (2 * np.pi)
assert abs(kane_onset / n_c - 1) < 1e-8
assert kane_E2 - kane_E1 < 0.95 * gap


# Finite barrier, equal mass in well and barrier
def finite_levels(V, m):
    x0 = np.sqrt(m * V / KIN) * width / 2
    root = lambda x: np.sqrt(max(x0**2 - x**2, 0.0))
    even = brentq(lambda x: x * np.sin(x) - root(x) * np.cos(x), 0, min(np.pi / 2, x0))
    odd = brentq(lambda x: x * np.cos(x) + root(x) * np.sin(x),
                 np.pi / 2, min(np.pi, x0))
    return V * (even / x0)**2, V * (odd / x0)**2


step = 0.02
z = step * np.arange(-999, 1000)
profile = np.where(np.abs(z) > width / 2, barrier, 0.0)
profile[np.isclose(np.abs(z), width / 2)] = barrier / 2
finite_E1, finite_E2 = finite_levels(barrier, mass)
assert np.allclose(grid_levels(profile, step, mass), [finite_E1, finite_E2], rtol=1e-3)
finite_onset = dos(mass) * (finite_E2 - finite_E1)
heavy_levels = finite_levels(barrier, 2 * mass)
finite_onset_heavy = dos(2 * mass) * (heavy_levels[1] - heavy_levels[0])
assert finite_onset_heavy > 1.05 * finite_onset
high_levels = finite_levels(1e4, mass)
assert abs(dos(mass) * (high_levels[1] - high_levels[0]) / n_c - 1) < 5e-3

# Hartree shift: closed form against a sum over charged sheets
C = COULOMB / permittivity
hartree_slope = -5 * (4 * np.pi * C) * width / (16 * np.pi**2)
hartree_shift = hartree_slope * n_c
hartree_onset = n_c / (1 - dos(mass) * hartree_slope)
points = 300
dz = width / points
zc = dz * (np.arange(points) + 0.5)
distance = np.abs(zc[:, None] - zc[None, :])
phi1, phi2 = [np.sqrt(2 / width) * np.sin(j * np.pi * zc / width) for j in (1, 2)]
sheet_potential = -2 * np.pi * C * n_c * distance @ phi1**2 * dz
numeric_shift = np.sum((phi2**2 - phi1**2) * sheet_potential) * dz
assert abs(numeric_shift / hartree_shift - 1) < 2e-3

# Self-consistent threshold: density and potential iterated together
inner = 399
dx = width / (inner + 1)
x = dx * np.arange(1, inner + 1)
separation = np.abs(x[:, None] - x[None, :])
charge = 2 / width * np.sin(np.pi * x / width)**2
density = n_c
for _ in range(80):
    potential = -2 * np.pi * C * density * separation @ charge * dx
    levels, states = grid_levels(potential, dx, mass, vectors=True)
    updated = dos(mass) * (levels[1] - levels[0])
    change = abs(updated / density - 1)
    density = 0.5 * (density + updated)
    charge = 0.5 * (charge + states[:, 0]**2 / dx)
assert change < 1e-8
self_consistent_onset = density
assert abs(self_consistent_onset / hartree_onset - 1) < 0.03


# Exchange, first order and unscreened
def form_factor(q, product):
    return np.array([product @ np.exp(-s * distance) @ product for s in q]) * dz**2


nodes, weights = np.polynomial.legendre.leggauss(24)


def exchange_energies(n):
    kf = np.sqrt(2 * np.pi * n)
    q1, q2 = kf * (nodes + 1), kf * (nodes + 1) / 2
    first = -C / np.pi * kf * np.sum(
        weights * np.arccos(q1 / (2 * kf)) * form_factor(q1, phi1**2))
    second = -C * kf / 2 * np.sum(weights * form_factor(q2, phi1 * phi2))
    return first, second


exchange_1, exchange_2 = exchange_energies(n_c)
exchange_shift = exchange_2 - exchange_1
kf_c = np.sqrt(2 * np.pi * n_c)
cell = kf_c / 400
axis = cell * (np.arange(-400, 400) + 0.5)
kx, ky = np.meshgrid(axis, axis)
inside = kx**2 + ky**2 < kf_c**2
table_q = np.linspace(0, 2 * kf_c, 120)
for centre, product, value in ((kf_c, phi1**2, exchange_1), (0.0, phi1 * phi2, exchange_2)):
    transfer = np.hypot(kx - centre, ky)[inside]
    factor = np.interp(transfer, table_q, form_factor(table_q, product))
    direct = -C / (2 * np.pi) * np.sum(factor / transfer) * cell**2
    assert abs(direct / value - 1) < 0.01      # midpoint sum near the 1/q peak


def interacting_balance(n):
    first, second = exchange_energies(n)
    return dos(mass) * (gap + hartree_slope * n + second - first) - n


interacting_onset = brentq(interacting_balance, 0.3 * n_c, 2 * n_c, xtol=1e-9)
assert exchange_shift > 0 > hartree_shift
assert hartree_onset < interacting_onset < n_c
assert finite_onset < min(hartree_onset, self_consistent_onset, interacting_onset)

# Temperature: three subbands at the threshold density
thermal = KB * temperature
ladder = np.array([1, 4, 9]) * E1


def populations(mu):
    return dos(mass) * thermal * np.logaddexp(0, (mu - ladder) / thermal)


mu = brentq(lambda m: populations(m).sum() - n_c, 0, 0.5)
thermal_share = populations(mu)[1] / n_c
golden_share = thermal / gap * np.log((1 + np.sqrt(5)) / 2)
assert abs(thermal_share / golden_share - 1) < 0.01
assert E2 < l_valley

edge_field = 2 * np.pi * C * n_c * 10          # V/nm to MV/cm


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_density(label, value):
    print(f"{label}: {value * PER_CM2:.3e} cm^-2")


show("Well width", width, "nm")
show("Mass (rough GaAs value)", mass, "m_e")
show("Relative permittivity (rough)", permittivity, "")
show("Barrier height (rough)", barrier, "eV")
show("Non-parabolicity (rough)", alpha, "1/eV")
show("L valley above Gamma edge (rough)", l_valley, "eV")
show("hbar^2/(2 m_e)", KIN, "eV nm^2", 5)
show("Hard-wall E1", E1, "eV")
show("Hard-wall E2 = Fermi level at threshold", E2, "eV")
show("Hard-wall gap E2-E1", gap, "eV")
show_density("Density of states g, per eV", dos(mass))
show("Fermi wave number at threshold", kf_c, "1/nm")
show_density("Threshold from formula", n_c)
for m, m_gap, m_dos, counted in mass_rows:
    print(f"Mass {m:.3f} m_e: gap {m_gap:.4f} eV, g {m_dos * PER_CM2:.3e} /(eV cm^2), "
          f"counted {counted * PER_CM2:.3e} cm^-2")
show_density("Counted, in-plane mass 0.1, confinement mass 0.2 m_e", anisotropic)
show_density("Second-subband density at 0.99 n_c", below)
show_density("Second-subband density at 1.20 n_c", above)
show("Non-parabolic gap", kane_E2 - kane_E1, "eV")
show_density("Non-parabolic threshold", kane_onset)
show("Finite-barrier E1", finite_E1, "eV")
show("Finite-barrier E2", finite_E2, "eV")
show("Finite-barrier gap", finite_E2 - finite_E1, "eV")
show_density("Finite-barrier threshold", finite_onset)
show("Finite-barrier threshold / hard-wall threshold", finite_onset / n_c, "", 3)
show_density("Finite-barrier threshold, doubled mass", finite_onset_heavy)
show("Hartree gap shift at n_c", hartree_shift * 1e3, "meV", 3)
show_density("Threshold with first-order Hartree", hartree_onset)
show_density("Threshold with self-consistent Hartree", self_consistent_onset)
show("Exchange energy, subband 1 at k_F", exchange_1 * 1e3, "meV", 3)
show("Exchange energy, subband 2 at k=0", exchange_2 * 1e3, "meV", 3)
show("Net exchange shift at n_c", exchange_shift * 1e3, "meV", 3)
show_density("Threshold with first-order Hartree and exchange", interacting_onset)
show("Field at well edge for symmetric doping", edge_field, "MV/cm", 3)
show("Temperature of use", temperature, "K")
show("Thermal energy kT", thermal * 1e3, "meV", 3)
show("Second-subband share at n_c and 300 K", 100 * thermal_share, "percent", 3)
show("Same share from the closed form", 100 * golden_share, "percent", 3)
show("Bulk L edge (no L confinement) minus Fermi level at 0 K", (l_valley - E2) * 1e3, "meV", 3)
show("The same distance in units of kT", (l_valley - E2) / thermal, "", 3)
print("finished without a failed check")
```

Running it gives:

```
Well width: 10 nm
Mass (rough GaAs value): 0.067 m_e
Relative permittivity (rough): 12.9
Barrier height (rough): 0.25 eV
Non-parabolicity (rough): 0.6 1/eV
L valley above Gamma edge (rough): 0.29 eV
hbar^2/(2 m_e): 0.0381 eV nm^2
Hard-wall E1: 0.05612 eV
Hard-wall E2 = Fermi level at threshold: 0.2245 eV
Hard-wall gap E2-E1: 0.1684 eV
Density of states g, per eV: 2.799e+13 cm^-2
Fermi wave number at threshold: 0.5441 1/nm
Threshold from formula: 4.712e+12 cm^-2
Mass 0.030 m_e: gap 0.3760 eV, g 1.253e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Mass 0.067 m_e: gap 0.1684 eV, g 2.799e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Mass 0.200 m_e: gap 0.0564 eV, g 8.355e+13 /(eV cm^2), counted 4.712e+12 cm^-2
Counted, in-plane mass 0.1, confinement mass 0.2 m_e: 2.356e+12 cm^-2
Second-subband density at 0.99 n_c: 0.000e+00 cm^-2
Second-subband density at 1.20 n_c: 4.710e+11 cm^-2
Non-parabolic gap: 0.146 eV
Non-parabolic threshold: 4.712e+12 cm^-2
Finite-barrier E1: 0.03277 eV
Finite-barrier E2: 0.1259 eV
Finite-barrier gap: 0.09312 eV
Finite-barrier threshold: 2.606e+12 cm^-2
Finite-barrier threshold / hard-wall threshold: 0.553
Finite-barrier threshold, doubled mass: 3.120e+12 cm^-2
Hartree gap shift at n_c: -20.9 meV
Threshold with first-order Hartree: 4.191e+12 cm^-2
Threshold with self-consistent Hartree: 4.214e+12 cm^-2
Exchange energy, subband 1 at k_F: -21.4 meV
Exchange energy, subband 2 at k=0: -7.86 meV
Net exchange shift at n_c: 13.5 meV
Threshold with first-order Hartree and exchange: 4.527e+12 cm^-2
Field at well edge for symmetric doping: 0.331 MV/cm
Temperature of use: 300 K
Thermal energy kT: 25.9 meV
Second-subband share at n_c and 300 K: 7.38 percent
Same share from the closed form: 7.39 percent
Bulk L edge (no L confinement) minus Fermi level at 0 K: 65.5 meV
The same distance in units of kT: 2.53
finished without a failed check
```
